# The Doping That Minimises Conductivity, with GaAs and InSb Compared: verification in Python

```python
# Result under test: at fixed n*p = ni^2 and constant mobilities,
# sigma = q*(n*mu_n + p*mu_p) is least at n = ni*sqrt(mu_p/mu_n),
# where sigma = 2*q*ni*sqrt(mu_n*mu_p).
# n, p: electron and hole densities; ni: intrinsic density (cm^-3);
# mu_n, mu_p: mobilities (cm2/Vs); sigma: conductivity (S/cm);
# b = mu_n/mu_p; net doping = ionised donors minus ionised acceptors.
# Material parameters are rough typical values at 300 K.
import numpy as np
from mpmath import mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0
T = 300.0
kT = kB * T
kT_eV = kT / q


def optimum(ni, mu_n, mu_p):
    """Derived formulas: n, p and sigma at the minimum."""
    n = ni * np.sqrt(mu_p / mu_n)
    p = ni * np.sqrt(mu_n / mu_p)
    return n, p, 2 * q * ni * np.sqrt(mu_n * mu_p)


def neutral_densities(net_doping, ni):
    """Solve charge neutrality for the Fermi shift in units of kT."""
    ratio = net_doping / ni
    shift = brentq(lambda x: np.exp(x) - np.exp(-x) - ratio,
                   -40, 40, xtol=1e-14, rtol=1e-14)
    return ni * np.exp(shift), ni * np.exp(-shift)


def sigma_of_doping(net_doping, ni, mu_n, mu_p):
    n, p = neutral_densities(net_doping, ni)
    return q * (n * mu_n + p * mu_p)


def numerical_optimum(ni, mu_n, mu_p):
    scale = q * ni * (mu_n + mu_p)
    found = minimize_scalar(
        lambda r: sigma_of_doping(r * ni, ni, mu_n, mu_p) / scale,
        bounds=(-40, 40), method="bounded", options={"xatol": 1e-9})
    n, p = neutral_densities(found.x * ni, ni)
    return n, p, found.fun * scale


materials = {
    "GaAs": dict(ni=2e6, mu_n=8000.0, mu_p=400.0, mass=0.067),
    "InSb": dict(ni=2e16, mu_n=70000.0, mu_p=800.0, mass=0.014),
}

# Minimum found from neutrality against the derived formulas.
cases = [(d["ni"], d["mu_n"], d["mu_p"]) for d in materials.values()]
cases += [(1e10, 500.0, 500.0), (1e10, 300.0, 1000.0)]
for ni, mu_n, mu_p in cases:
    n_num, p_num, s_num = numerical_optimum(ni, mu_n, mu_p)
    n_opt, p_opt, s_opt = optimum(ni, mu_n, mu_p)
    # A flat minimum fixes its position less sharply than its value.
    assert abs(n_num / n_opt - 1) < 1e-4
    assert abs(p_num / p_opt - 1) < 1e-4
    assert abs(s_num / s_opt - 1) < 1e-8
    assert abs(n_num * mu_n / (p_num * mu_p) - 1) < 2e-4
    b = mu_n / mu_p
    s_int = sigma_of_doping(0.0, ni, mu_n, mu_p)
    assert abs(s_num / s_int - 2 * np.sqrt(b) / (1 + b)) < 1e-8
    for r in (-20.0, -3.0, 0.5, 8.0):
        n, p = neutral_densities(r * ni, ni)
        closed_n = ni * (r / 2 + np.sqrt(r * r / 4 + 1))
        assert abs(n / closed_n - 1) < 1e-9
        s = sigma_of_doping(r * ni, ni, mu_n, mu_p)
        assert abs(s / s_opt / np.cosh(np.log(n / n_opt)) - 1) < 1e-9
        step = 1e-4 * ni
        slope = (neutral_densities(r * ni + step, ni)[0]
                 - neutral_densities(r * ni - step, ni)[0]) / (2 * step)
        assert abs(slope / (n / (n + p)) - 1) < 1e-5
    if b > 1:
        # Search on the p-type side for the second intrinsic value.
        root = brentq(
            lambda r: sigma_of_doping(r * ni, ni, mu_n, mu_p) / s_int - 1,
            -1000, (n_opt - p_opt) / ni, xtol=1e-11)
        n_back, p_back = neutral_densities(root * ni, ni)
        assert abs(n_back * b / ni - 1) < 1e-7


def band_density(mass):
    """Effective density of states of a parabolic band, cm^-3."""
    return 2 * (2 * np.pi * mass * m0 * kT / h**2) ** 1.5 * 1e-6


print(f"temperature: {T:.0f} K; kT: {1e3 * kT_eV:.2f} meV")
for name, d in materials.items():
    ni, mu_n, mu_p = d["ni"], d["mu_n"], d["mu_p"]
    n_opt, p_opt, s_opt = optimum(ni, mu_n, mu_p)
    s_int = q * ni * (mu_n + mu_p)
    b = mu_n / mu_p
    shift = 1e3 * kT_eV * np.log(n_opt / ni)
    print(f"{name} ni (rough input): {ni:.1e} cm^-3")
    print(f"{name} mu_n, mu_p (rough): {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
    print(f"{name} mobility ratio b: {b:.1f}")
    print(f"{name} n at minimum: {n_opt:.3e} cm^-3")
    print(f"{name} p at minimum: {p_opt:.3e} cm^-3")
    print(f"{name} net acceptors needed: {p_opt - n_opt:.3e} cm^-3")
    print(f"{name} Fermi shift from intrinsic: {shift:.1f} meV")
    print(f"{name} intrinsic sigma: {s_int:.3e} S/cm")
    print(f"{name} minimum sigma: {s_opt:.3e} S/cm")
    print(f"{name} minimum/intrinsic sigma: {s_opt / s_int:.4f}")
    print(f"{name} resistivity at minimum: {1 / s_opt:.3e} ohm cm")
    print(f"{name} p where intrinsic sigma returns: {b * ni:.3e} cm^-3")
    print(f"{name} electron mass (rough): {d['mass']} m0")
    print(f"{name} ni/Nc, parabolic: {ni / band_density(d['mass']):.2e}")

# GaAs: uncontrolled donors and the effect of temperature.
ga = materials["GaAs"]
ga_args = (ga["ni"], ga["mu_n"], ga["mu_p"])
n_ga, p_ga, s_ga = optimum(*ga_args)
cube_side_um = 100.0
atoms = (p_ga - n_ga) * (cube_side_um * 1e-4) ** 3
residual = 1e14
s_residual = q * (residual * ga["mu_n"]
                  + ga["ni"]**2 / residual * ga["mu_p"])
gap_zero = 1.6
ratio_ga = s_ga / (q * ga["ni"] * (ga["mu_n"] + ga["mu_p"]))


def ni_ratio(temp):
    return (temp / T) ** 1.5 * np.exp(
        -gap_zero * q / (2 * kB) * (1 / temp - 1 / T))


T_equal = brentq(lambda t: ni_ratio(t) - ratio_ga, 200, 300)
print(f"GaAs net acceptors in {cube_side_um:.0f} um cube: {atoms:.1f}")
print(f"GaAs residual donors (rough): {residual:.0e} cm^-3")
print(f"GaAs sigma with them: {s_residual:.3e} S/cm")
print(f"GaAs that sigma/minimum: {s_residual / s_ga:.2e}")
print(f"GaAs extrapolated zero-K gap (rough): {gap_zero} eV")
print(f"GaAs cooling equal to optimum doping: {T - T_equal:.1f} K")

# InSb: Fermi-Dirac electrons in a nonparabolic band.
sb = materials["InSb"]
ni, mu_n, mu_p = sb["ni"], sb["mu_n"], sb["mu_p"]
n_opt, p_opt, s_opt = optimum(ni, mu_n, mu_p)
gap, hole_mass, eps_r = 0.17, 0.43, 17.0
Nc, Nv = band_density(sb["mass"]), band_density(hole_mass)
nodes, weights = np.polynomial.legendre.leggauss(400)
root_y, weight_y = 15 * (nodes + 1), 15 * weights


def electron_integral(eta, a):
    """Density over Nc; y = hbar^2 k^2/(2 m kT), a = kT/gap."""
    y = root_y**2
    energy = 2 * y / (1 + np.sqrt(1 + 4 * a * y))
    # This form of the Fermi function cannot overflow.
    occupation = 0.5 * (1 - np.tanh((energy - eta) / 2))
    return 4 / np.sqrt(np.pi) * np.sum(weight_y * y * occupation)


for eta in (-3.0, -1.0, -0.3):
    reference = float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))
    assert abs(electron_integral(eta, 0.0) / reference - 1) < 1e-8


def fermi_optimum(ni_value):
    a = kT_eV / gap
    eta_i = brentq(
        lambda e: Nc * electron_integral(e, a) / ni_value - 1, -25, 10)

    def densities(u):
        n = Nc * electron_integral(eta_i + u, a)
        return n, ni_value * np.exp(-u)

    def scaled_sigma(u):
        n, p = densities(u)
        return (n * mu_n + p * mu_p) / (ni_value * mu_n)

    found = minimize_scalar(scaled_sigma, bounds=(-6, 2),
                            method="bounded", options={"xatol": 1e-9})
    n, p = densities(found.x)
    return n, p, q * (n * mu_n + p * mu_p)


dilute = fermi_optimum(1e12)
for got, expected in zip(dilute, optimum(1e12, mu_n, mu_p)):
    assert abs(got / expected - 1) < 1e-4
n_fd, p_fd, s_fd = fermi_optimum(ni)
assert s_fd > s_opt and n_fd * p_fd > ni**2

# InSb: screened Coulomb scattering by ionised acceptors.
eps = eps_r * eps0


def coulomb_rate(energy, mass, centres, carriers):
    """Born momentum-relaxation rate in 1/s; densities in m^-3."""
    screening_sq = eps * kT / (q**2 * carriers)
    g = 8 * mass * energy * screening_sq / hbar**2
    bracket = np.log1p(g) - g / (1 + g)
    return (centres * q**4 * bracket
            / (16 * np.pi * np.sqrt(2 * mass) * eps**2 * energy**1.5))


for energy_kT in (0.5, 3.0):
    mass = sb["mass"] * m0
    energy = energy_kT * kT
    k = np.sqrt(2 * mass * energy) / hbar
    centres = carriers = 2e23
    inverse_sq = q**2 * carriers / (eps * kT)
    amplitude = mass * q**2 / (2 * np.pi * eps * hbar**2)

    def angular(c):
        transfer_sq = 2 * k**2 * (1 - c)
        # Scaled by k^4 so the quadrature handles numbers near one.
        return (1 - c) * k**4 / (transfer_sq + inverse_sq) ** 2

    integral = quad(angular, -1, 1, epsabs=1e-12, epsrel=1e-10)[0]
    direct = (centres * hbar * k / mass * 2 * np.pi
              * amplitude**2 * integral / k**4)
    formula = coulomb_rate(energy, mass, centres, carriers)
    assert abs(direct / formula - 1) < 1e-7

root_x, weight_x = 3.5 * (nodes + 1), 3.5 * weights
average_weight = weight_x * root_x**4 * np.exp(-root_x**2)
average_weight /= average_weight.sum()


def doped_mobility(mu_lattice, mass_ratio, centres, carriers):
    """Energy-averaged mobility; densities in cm^-3."""
    mass = mass_ratio * m0
    lattice_rate = q / (mass * mu_lattice * 1e-4)
    rate = lattice_rate + coulomb_rate(
        root_x**2 * kT, mass, centres * 1e6, carriers * 1e6)
    return 1e4 * q / mass * np.sum(average_weight / rate)


def scattering_state(u, holes_scatter):
    n, p = ni * np.exp(u), ni * np.exp(-u)
    acceptors = p - n
    extra = (p - ni) if holes_scatter else 0.0
    mob_n = doped_mobility(mu_n, sb["mass"], acceptors + extra, n + p)
    mob_p = doped_mobility(mu_p, hole_mass, acceptors, n + p)
    return n, p, mob_n, mob_p, q * (n * mob_n + p * mob_p)


def scattering_optimum(holes_scatter):
    found = minimize_scalar(
        lambda u: scattering_state(u, holes_scatter)[-1] / s_opt,
        bounds=(-4.5, 0), method="bounded", options={"xatol": 1e-8})
    assert -4.4 < found.x < -0.01
    return scattering_state(found.x, holes_scatter)


acceptor_depth = 0.010
ionised = 1 / (1 + 4 * p_opt / Nv * np.exp(acceptor_depth / kT_eV))
print(f"InSb gap (rough): {gap} eV; hole mass (rough): {hole_mass} m0")
print(f"InSb relative permittivity (rough): {eps_r:.0f}")
print(f"InSb p/Nv at simple minimum: {p_opt / Nv:.4f}")
print(f"InSb Fermi-Dirac, n at minimum: {n_fd:.3e} cm^-3")
print(f"InSb Fermi-Dirac, p at minimum: {p_fd:.3e} cm^-3")
print(f"InSb Fermi-Dirac, np/ni^2 there: {n_fd * p_fd / ni**2:.3f}")
print(f"InSb Fermi-Dirac, minimum sigma: {s_fd:.2f} S/cm")
print(f"InSb Fermi-Dirac/simple minimum: {s_fd / s_opt:.3f}")
for label, flag in (("acceptors", False), ("acceptors+holes", True)):
    n_s, p_s, mob_n, mob_p, s_s = scattering_optimum(flag)
    print(f"InSb {label}: n, p = {n_s:.2e}, {p_s:.2e} cm^-3")
    print(f"InSb {label}: mu_n, mu_p = {mob_n:.0f}, {mob_p:.0f} cm2/Vs")
    print(f"InSb {label}: minimum sigma = {s_s:.1f} S/cm")
    print(f"InSb {label}: ratio to simple minimum = {s_s / s_opt:.3f}")
print(f"InSb acceptor depth (rough): {1e3 * acceptor_depth:.0f} meV")
print(f"InSb ionised acceptor fraction: {ionised:.3f}")
print("every check passed")
```

Running it gives:

```
temperature: 300 K; kT: 25.85 meV
GaAs ni (rough input): 2.0e+06 cm^-3
GaAs mu_n, mu_p (rough): 8000, 400 cm2/Vs
GaAs mobility ratio b: 20.0
GaAs n at minimum: 4.472e+05 cm^-3
GaAs p at minimum: 8.944e+06 cm^-3
GaAs net acceptors needed: 8.497e+06 cm^-3
GaAs Fermi shift from intrinsic: -38.7 meV
GaAs intrinsic sigma: 2.692e-09 S/cm
GaAs minimum sigma: 1.146e-09 S/cm
GaAs minimum/intrinsic sigma: 0.4259
GaAs resistivity at minimum: 8.723e+08 ohm cm
GaAs p where intrinsic sigma returns: 4.000e+07 cm^-3
GaAs electron mass (rough): 0.067 m0
GaAs ni/Nc, parabolic: 4.60e-12
InSb ni (rough input): 2.0e+16 cm^-3
InSb mu_n, mu_p (rough): 70000, 800 cm2/Vs
InSb mobility ratio b: 87.5
InSb n at minimum: 2.138e+15 cm^-3
InSb p at minimum: 1.871e+17 cm^-3
InSb net acceptors needed: 1.849e+17 cm^-3
InSb Fermi shift from intrinsic: -57.8 meV
InSb intrinsic sigma: 2.269e+02 S/cm
InSb minimum sigma: 4.796e+01 S/cm
InSb minimum/intrinsic sigma: 0.2114
InSb resistivity at minimum: 2.085e-02 ohm cm
InSb p where intrinsic sigma returns: 1.750e+18 cm^-3
InSb electron mass (rough): 0.014 m0
InSb ni/Nc, parabolic: 4.81e-01
GaAs net acceptors in 100 um cube: 8.5
GaAs residual donors (rough): 1e+14 cm^-3
GaAs sigma with them: 1.282e-01 S/cm
GaAs that sigma/minimum: 1.12e+08
GaAs extrapolated zero-K gap (rough): 1.6 eV
GaAs cooling equal to optimum doping: 7.7 K
InSb gap (rough): 0.17 eV; hole mass (rough): 0.43 m0
InSb relative permittivity (rough): 17
InSb p/Nv at simple minimum: 0.0264
InSb Fermi-Dirac, n at minimum: 2.226e+15 cm^-3
InSb Fermi-Dirac, p at minimum: 1.930e+17 cm^-3
InSb Fermi-Dirac, np/ni^2 there: 1.074
InSb Fermi-Dirac, minimum sigma: 49.70 S/cm
InSb Fermi-Dirac/simple minimum: 1.036
InSb acceptors: n, p = 2.23e+15, 1.79e+17 cm^-3
InSb acceptors: mu_n, mu_p = 41440, 678 cm2/Vs
InSb acceptors: minimum sigma = 34.3 S/cm
InSb acceptors: ratio to simple minimum = 0.715
InSb acceptors+holes: n, p = 2.45e+15, 1.63e+17 cm^-3
InSb acceptors+holes: mu_n, mu_p = 32021, 685 cm2/Vs
InSb acceptors+holes: minimum sigma = 30.5 S/cm
InSb acceptors+holes: ratio to simple minimum = 0.636
InSb acceptor depth (rough): 10 meV
InSb ionised acceptor fraction: 0.865
every check passed
```
